# Slope-selecting growth: scalar Cahn-Hilliard in one dimension, curl-free vector in two: a numerical check

```python
"""
Result under test: a growing surface h with h_t = -div J(grad h) - kappa lap^2 h
has slope m = grad h.  With J = -dV/dm and mu = -J - kappa lap m,
  one dimension : m_t = (mu)_xx, the scalar Cahn-Hilliard equation;
  two dimensions: m_t = grad(div mu), with curl m = 0, which is the gradient
                  part of the vector Cahn-Hilliard rate lap(mu).
Scaled units: length xi = sqrt(kappa/nu), slope m0, time kappa/nu^2.
Scaled current: Jx = mx(1 - mx^2 - b my^2), Jy = my(1 - my^2 - b mx^2);
b = 1 is isotropic, b = 0 is separable.
F is the energy per area; nu, kappa, m0 are the physical model parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.fft import fft2, ifft2
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)


def rms(*fields):
    return np.sqrt(sum(np.mean(f**2) for f in fields))


def wavevectors(n, box):
    k = 2*np.pi*np.fft.fftfreq(n, box/n)
    k[n//2] = 0.0
    return np.meshgrid(k, k, indexing="ij")


def deriv(f, k):
    return ifft2(1j*k*fft2(f)).real


def laplacian(f, kx, ky):
    return ifft2(-(kx**2 + ky**2)*fft2(f)).real


def current(mx, my, b):
    return mx*(1 - mx**2 - b*my**2), my*(1 - my**2 - b*mx**2)


def chemical_potential(mx, my, kx, ky, b):
    jx, jy = current(mx, my, b)
    return -jx - laplacian(mx, kx, ky), -jy - laplacian(my, kx, ky)


def energy(mx, my, kx, ky, b):
    well = (0.25 - (mx**2 + my**2)/2 + (mx**4 + my**4)/4
            + b*mx**2*my**2/2)
    grad2 = sum(deriv(f, k)**2 for f in (mx, my) for k in (kx, ky))
    return np.mean(well + grad2/2)


def random_surface(n, box):
    x = np.arange(n)*box/n
    X, Y = np.meshgrid(x, x, indexing="ij")
    h = np.zeros((n, n))
    for i in range(-3, 4):
        for j in range(-3, 4):
            if (i, j) != (0, 0):
                phase = rng.uniform(0, 2*np.pi)
                h += rng.normal()*np.cos(2*np.pi*(i*X + j*Y)/box + phase)
    return h


# ---- one dimension: height evolution against Cahn-Hilliard evolution ----
fastest = 2*np.pi*np.sqrt(2)          # fastest-growing wavelength, in xi
box1 = 2*fastest
q1 = 2*np.pi/box1
n_h, n_m, t_end = 64, 256, 20.0
k1 = 2*np.pi*np.fft.fftfreq(n_h, box1/n_h)
k1[n_h//2] = 0.0


def deriv1(f, order=1):
    return np.fft.ifft((1j*k1)**order*np.fft.fft(f)).real


def height_rate_1d(t, h):
    m = deriv1(h)
    return -deriv1(m - m**3) - deriv1(h, 4)


def lap_fd(f):
    return (np.roll(f, 1) + np.roll(f, -1) - 2*f)/(box1/n_m)**2


def cahn_hilliard_1d(t, m):
    return lap_fd(m**3 - m - lap_fd(m))


xh = np.arange(n_h)*box1/n_h
xm = np.arange(n_m)*box1/n_m
h_start = 0.3*np.cos(q1*xh) + 0.2*np.sin(2*q1*xh)
m_start = -0.3*q1*np.sin(q1*xm) + 0.4*q1*np.cos(2*q1*xm)
options = dict(method="BDF", rtol=1e-7, atol=1e-9)
h_end = solve_ivp(height_rate_1d, (0, t_end), h_start, **options).y[:, -1]
m_end = solve_ivp(cahn_hilliard_1d, (0, t_end), m_start, **options).y[:, -1]
gap_1d = np.max(np.abs(deriv1(h_end) - m_end[::n_m//n_h]))
change_1d = np.max(np.abs(m_end - m_start))
assert gap_1d < 5e-3 and change_1d > 0.2

# The up-down asymmetric term -(m^2)_x in mu leaves mu no energy derivative:
# the second variation would have to be a symmetric operator.


def variation_asymmetry(strength):
    m = np.sin(q1*xh) + 0.4*np.cos(2*q1*xh)
    f, g = np.cos(q1*xh) + np.sin(3*q1*xh), np.sin(2*q1*xh)

    def mu(s):
        return s**3 - s - deriv1(s, 2) - strength*deriv1(s**2)

    def change(d):
        return (mu(m + 1e-4*d) - mu(m - 1e-4*d))/2e-4
    return abs(np.mean(f*change(g) - g*change(f)))


assert variation_asymmetry(0.0) < 1e-7
assert variation_asymmetry(1.0) > 1e-2

# ---- existence of a potential for currents with full square symmetry ----


def potential_defect(degree):
    x, y = sp.symbols("x y")
    a = sp.symbols("a0:%d" % (degree + 1))
    jx = sum(a[i]*x**(degree - i)*y**i for i in range(degree + 1))
    mirror_x = sp.expand(jx.subs(x, -x) + jx)
    mirror_y = sp.expand(jx.subs(y, -y) - jx)
    conditions = sp.Poly(mirror_x, x, y).coeffs()
    conditions += sp.Poly(mirror_y, x, y).coeffs()
    jx = jx.subs(sp.solve(conditions, a, dict=True)[0])
    jy = jx.subs({x: y, y: x}, simultaneous=True)
    return sp.factor(sp.diff(jx, y) - sp.diff(jy, x))


assert potential_defect(3) == 0
assert potential_defect(5) != 0

# ---- two dimensions: variation, dissipation, projection, curl ----
n2, box2 = 48, 2*fastest
kx, ky = wavevectors(n2, box2)
k2 = kx**2 + ky**2
surface = random_surface(n2, box2)
surface *= 0.8/rms(deriv(surface, kx), deriv(surface, ky))
trial = random_surface(n2, box2)


def both_rates(h, b):
    """Slope rate of the surface, vector Cahn-Hilliard rate, and mu."""
    mx, my = deriv(h, kx), deriv(h, ky)
    mu = chemical_potential(mx, my, kx, ky, b)
    jx, jy = current(mx, my, b)
    h_rate = (-deriv(jx, kx) - deriv(jy, ky)
              - laplacian(laplacian(h, kx, ky), kx, ky))
    true = deriv(h_rate, kx), deriv(h_rate, ky)
    free = laplacian(mu[0], kx, ky), laplacian(mu[1], kx, ky)
    return h_rate, true, free, mu


def energy_slope(mx, my, dx, dy, b, step=1e-5):
    up = energy(mx + step*dx, my + step*dy, kx, ky, b)
    down = energy(mx - step*dx, my - step*dy, kx, ky, b)
    return (up - down)/(2*step)


def gradient_part(fx, fy, kx, ky):
    kk = kx**2 + ky**2
    kk = np.where(kk == 0, 1.0, kk)
    s = (kx*fft2(fx) + ky*fft2(fy))/kk
    return ifft2(kx*s).real, ifft2(ky*s).real


for b in (0.0, 1.0, 1.2):
    mx, my = deriv(surface, kx), deriv(surface, ky)
    h_rate, true, free, mu = both_rates(surface, b)
    # height relaxes down the energy gradient
    lhs = energy_slope(mx, my, deriv(trial, kx), deriv(trial, ky), b)
    assert np.isclose(lhs, -np.mean(h_rate*trial), rtol=1e-5, atol=1e-7)
    # the two dissipation laws
    div_mu = deriv(mu[0], kx) + deriv(mu[1], ky)
    grad_mu2 = sum(deriv(f, k)**2 for f in mu for k in (kx, ky))
    for rate, loss in ((true, np.mean(div_mu**2)), (free, np.mean(grad_mu2))):
        unit = rms(*rate)
        lhs = energy_slope(mx, my, rate[0]/unit, rate[1]/unit, b)*unit
        assert np.isclose(lhs, -loss, rtol=1e-5)
    # surface rate = gradient part of the vector Cahn-Hilliard rate
    px, py = gradient_part(free[0], free[1], kx, ky)
    assert rms(px - true[0], py - true[1]) < 1e-9*rms(*true)
    assert rms(free[0] - true[0], free[1] - true[1]) > 1e-3*rms(*true)
    # closed form of curl J
    jx, jy = current(mx, my, b)
    curl_j = deriv(jy, kx) - deriv(jx, ky)
    hxx, hyy, hxy = deriv(mx, kx), deriv(my, ky), deriv(mx, ky)
    formula = (3 - b)*(mx**2 - my**2)*hxy - 2*b*mx*my*(hxx - hyy)
    assert rms(curl_j - formula) < 1e-9*rms(curl_j)


def transverse_share(amplitude):
    h = surface*amplitude/rms(deriv(surface, kx), deriv(surface, ky))
    _, true, free, _ = both_rates(h, 1.0)
    return rms(free[0] - true[0], free[1] - true[1])/rms(*free)


share_large = transverse_share(0.8)
share_ratio = transverse_share(0.05)/transverse_share(0.005)
assert abs(share_ratio - 100) < 5

# ---- stationary mounds: does the constraint carry a nonuniform mu? ----
cell = 1.5*fastest


def mound_symmetry(h):
    half = h.shape[0]//2
    h = (h + h.T)/2
    h = (h + np.roll(h[::-1], 1, 0))/2
    h = (h + np.roll(h[:, ::-1], 1, 1))/2
    return (h - np.roll(h, (half, half), (0, 1)))/2


def stripe_symmetry(h):
    return np.repeat(h.mean(axis=1, keepdims=True), h.shape[1], axis=1)


def relax(h, b, keep, steps=3000, dt=0.2, stab=2.0):
    px, py = wavevectors(h.shape[0], cell)
    p2 = px**2 + py**2
    for _ in range(steps):
        hk = fft2(h)
        jx, jy = current(ifft2(1j*px*hk).real, ifft2(1j*py*hk).real, b)
        div = 1j*(px*fft2(jx) + py*fft2(jy))
        hk = ((1 + dt*stab*p2)*hk - dt*div)/(1 + dt*(p2**2 + stab*p2))
        h = keep(ifft2(hk).real)
    return h


def examine(h, b):
    px, py = wavevectors(h.shape[0], cell)
    mx, my = deriv(h, px), deriv(h, py)
    mu = chemical_potential(mx, my, px, py, b)
    residual = rms(deriv(mu[0], px) + deriv(mu[1], py))
    return rms(*mu), residual, np.ptp(h), energy(mx, my, px, py, b)


def start_mounds(n, stripe=False):
    c = np.cos(2*np.pi*np.arange(n)/n)
    return c[:, None] + (0*c if stripe else c)[None, :]


mounds = relax(start_mounds(32), 1.0, mound_symmetry)
load, residual, height, f_mound = examine(mounds, 1.0)
load_fine, _, height_fine, _ = examine(
    relax(start_mounds(48), 1.0, mound_symmetry), 1.0)
load_sep, res_sep, height_sep, _ = examine(
    relax(start_mounds(32), 0.0, mound_symmetry), 0.0)
load_stripe, res_stripe, height_stripe, _ = examine(
    relax(start_mounds(32, True), 1.0, stripe_symmetry), 1.0)
assert residual < 1e-6 and load > 0.01 and height > 1
assert abs(load_fine/load - 1) < 1e-2 and abs(height_fine/height - 1) < 1e-3
assert max(load_sep, res_sep, load_stripe, res_stripe) < 1e-6
assert min(height_sep, height_stripe) > 1
# The array keeps diagonal facets for every b.  For b > 1 the preferred slopes
# lie along the axes, so the b = 1.2 values are for an unfavoured orientation.
aniso = {b: examine(relax(start_mounds(32), b, mound_symmetry), b)
         for b in (0.8, 1.2)}
assert all(a[1] < 1e-6 for a in aniso.values())


def release(h, steps=1000, dt=0.1, stab=2.0):
    """Vector Cahn-Hilliard flow from the slopes of h, curl allowed.

    The gradient energy is taken as |grad m|^2/2.  Other forms agree with it
    on every surface but weight curl differently, so the energy released and
    the final curl depend on this choice.
    """
    px, py = wavevectors(h.shape[0], cell)
    p2 = px**2 + py**2
    m = [deriv(h, px), deriv(h, py)]
    for _ in range(steps):
        j = current(m[0], m[1], 1.0)
        m = [ifft2(((1 + dt*stab*p2)*fft2(f) + dt*p2*fft2(g))
                   / (1 + dt*(p2**2 + stab*p2))).real for f, g in zip(m, j)]
    curl = deriv(m[1], px) - deriv(m[0], py)
    return energy(m[0], m[1], px, py, 1.0), rms(curl)


f_free, curl_free = release(mounds)
f_held = examine(relax(mounds, 1.0, lambda h: h, steps=500), 1.0)[3]
assert abs(f_held/f_mound - 1) < 1e-7
assert f_free < f_mound*(1 - 1e-4) and curl_free > 1e-3

# ---- walls: orientation and tension ----
n_w = 64
wx, wy = wavevectors(n_w, 1.0)
grid = np.arange(n_w)/n_w
stripe = np.tanh(3*np.sin(2*np.pi*(grid[:, None] + grid[None, :])))
gx, gy = gradient_part(stripe, 0*stripe, wx, wy)
# jump along x, wall normal along (1,1): only the normal part survives
assert max(np.max(abs(gx - stripe/2)), np.max(abs(gy - stripe/2))) < 1e-5
slope_left = np.max(np.hypot(gx, gy))/np.max(abs(stripe))
bulk_cost = (1 - slope_left**2)**2/4

wall_box = 30.0


def wall_energy(angle, free, n=201):
    x = np.linspace(-wall_box/2, wall_box/2, n)
    d = x[1] - x[0]
    u0 = np.array([np.cos(angle)*2*x/wall_box, np.full(n, np.sin(angle))])
    if free:
        u0[1] += 0.1*np.cos(np.pi*x/wall_box)

    def cost(v):
        u = u0.copy()
        u[:, 1:-1] = v.reshape(2, n - 2)
        s = np.sum(u**2, axis=0) - 1
        e = np.sum(np.diff(u, axis=1)**2)/(2*d) + d*np.sum(s**2)/4
        g = -np.diff(u, 2, axis=1)/d + d*(s*u)[:, 1:-1]
        if not free:
            g[1] = 0.0
        return e, g.ravel()
    fit = minimize(cost, u0[:, 1:-1].ravel(), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=20000, maxfun=40000,
                                ftol=1e-15, gtol=1e-8))
    return fit.fun


angles = (0, 30, 60)
tensions = [wall_energy(np.radians(a), False) for a in angles]
tension_law = [2*np.sqrt(2)/3*np.cos(np.radians(a))**3 for a in angles]
assert np.allclose(tensions, tension_law, rtol=5e-3)
rotation = wall_energy(0.0, True)
rotation_law = np.pi**2/(2*wall_box)
assert abs(rotation/rotation_law - 1) < 0.02

# ---- worked example: round model values, vanadium (001) geometry ----
lattice = 0.30                 # nm, rough
step = lattice/2               # nm, bcc (001) layer spacing
atom_volume = lattice**3/2     # nm^3
layer_rate = 0.1               # layers per second
growth = layer_rate*step       # nm/s
nu, kappa, m0 = 0.5, 50.0, 0.25    # nm^2/s, nm^4/s, slope
temperature = 500.0            # K
xi = np.sqrt(kappa/nu)
wavelength = fastest*xi
efold = 4*kappa/nu**2
wall_width = np.sqrt(2)*xi
tension = tension_law[0]*np.sqrt(kappa*nu)*m0**2


def noise_slope2(t):
    """Linear-theory mean square slope grown from deposition shot noise."""
    k = np.geomspace(1e-4, np.pi/lattice, 6000)
    rate = nu*k**2 - kappa*k**4
    rate = np.where(abs(rate) < 1e-14, 1e-14, rate)
    spectrum = growth*atom_volume*np.expm1(2*rate*t)/(2*rate)
    return trapezoid(k**3*spectrum/(2*np.pi), k)


onset = brentq(lambda t: noise_slope2(t) - m0**2, 10.0, 2e4)

# rough sizes of some neglected effects
# The asymmetry ratio compares the two terms under the Laplacian only.  In h_t
# at a ridge top the asymmetry can equal or exceed the smoothing term, so it is
# not a small correction there.
top_terrace = 2*wall_width*np.arccosh(np.exp(step/(m0*wall_width)))
# The diffusion length is a small-slope estimate for a strong step-edge barrier.
# Deposition then supplies an uphill current of at most growth*step/(2*m); the
# cubic current with this nu and m0 exceeds that up to about sevenfold, so these
# model values do not describe a consistent film of that kind.
diffusion_length = np.sqrt(2*step*nu/growth)
asymmetry = growth*diffusion_length**2/(kappa*m0/wall_width)
noise_ratio = (growth*atom_volume/2)/(tension*cell*xi)
kt = constants.k*temperature/constants.e
desorption = 1e13*np.exp(-4.0/kt)              # 4 eV binding, rough

print(f"1D: largest slope gap, height vs CH  {gap_1d:.1e} m0")
print(f"1D: largest slope change in the run  {change_1d:.2f} m0")
print(f"2D: transverse share of CH rate      {share_large:.3f}")
print("    at rms slope                     0.8 m0")
print(f"2D: share ratio, slopes 0.05/0.005   {share_ratio:.1f}")
print(f"Mounds: rms mu                       {load:.4f} nu*m0")
print(f"Mounds: rms div mu                   {residual:.1e} nu*m0/xi")
print(f"Mounds: rms mu, finer mesh           {load_fine:.4f} nu*m0")
print(f"Mounds: height shift, finer mesh     {height_fine/height-1:.1e}")
print(f"Separable mounds: rms mu             {load_sep:.1e} nu*m0")
print(f"Stripes: rms mu                      {load_stripe:.1e} nu*m0")
print(f"Mounds: energy density F             {f_mound:.4f} nu*m0^2")
print(f"F after releasing the constraint     {f_free:.4f} nu*m0^2")
print(f"Energy released                      {100*(1-f_free/f_mound):.2f} %")
print(f"rms curl after release               {curl_free:.4f} m0/xi")
print(f"Misoriented wall: slope left         {slope_left:.3f} m0")
print(f"Misoriented wall: bulk cost          {bulk_cost:.4f} nu*m0^2")
for a, value, law in zip(angles, tensions, tension_law):
    print(f"Wall tension at {a:2d} deg: {value:.4f}, law {law:.4f}"
          " sqrt(kappa*nu)*m0^2")
print(f"Free rotation, width 30 xi: {rotation:.4f}, law {rotation_law:.4f}"
      " same unit")
print(f"Lattice constant (rough)             {lattice:.2f} nm")
print(f"Step height                          {step:.2f} nm")
print(f"Deposition rate                      {layer_rate:.1f} layers/s")
print(f"nu                                   {nu:.1f} nm^2/s")
print(f"kappa                                {kappa:.0f} nm^4/s")
print(f"Selected slope m0                    {m0:.2f}")
print(f"Selected angle                       {np.degrees(np.arctan(m0)):.1f} deg")
print(f"Length xi                            {xi:.1f} nm")
print(f"Fastest-growing wavelength           {wavelength:.1f} nm")
print(f"Amplitude e-folding time             {efold:.0f} s")
print(f"Wall width sqrt(2) xi                {wall_width:.1f} nm")
print(f"Wall tension at 0 deg                {tension:.3f} nm^3/s")
print(f"Noise reaches m0 (linear) after      {onset:.0f} s")
print(f"Film thickness then                  {onset*growth:.0f} nm")
print(f"Mound array period                   {cell*xi:.0f} nm")
print(f"Mound peak-to-valley height          {height*m0*xi:.2f} nm")
print(f"Mound rms mu                         {load*nu*m0:.5f} nm^2/s")
for b, a in aniso.items():
    print(f"b={b}: height change {100*(a[2]/height-1):+.1f} %,"
          f" rms mu {a[0]:.4f} nu*m0")
print(f"Ridge-top terrace width              {top_terrace:.1f} nm")
print(f"Terrace / full wall width            {top_terrace/(2*wall_width):.2f}")
print(f"Small-slope diffusion length (rough) {diffusion_length:.1f} nm")
print(f"Up-down / wall term inside Laplacian {asymmetry:.2f}")
print(f"Noise / wall energy per period       {noise_ratio:.1e}")
print(f"Finite-slope correction m0^2/2       {100*m0**2/2:.1f} %")
print(f"Growth temperature                   {temperature:.0f} K")
print(f"Desorption rate (4 eV, 1e13/s)       {desorption:.0e} 1/s")
print("done: every assertion held")
```

Printed output:

```
1D: largest slope gap, height vs CH  2.2e-04 m0
1D: largest slope change in the run  0.64 m0
2D: transverse share of CH rate      0.280
    at rms slope                     0.8 m0
2D: share ratio, slopes 0.05/0.005   99.4
Mounds: rms mu                       0.1408 nu*m0
Mounds: rms div mu                   4.5e-13 nu*m0/xi
Mounds: rms mu, finer mesh           0.1408 nu*m0
Mounds: height shift, finer mesh     -8.3e-08
Separable mounds: rms mu             6.4e-14 nu*m0
Stripes: rms mu                      3.2e-14 nu*m0
Mounds: energy density F             0.1239 nu*m0^2
F after releasing the constraint     0.1182 nu*m0^2
Energy released                      4.57 %
rms curl after release               0.0850 m0/xi
Misoriented wall: slope left         0.707 m0
Misoriented wall: bulk cost          0.0625 nu*m0^2
Wall tension at  0 deg: 0.9425, law 0.9428 sqrt(kappa*nu)*m0^2
Wall tension at 30 deg: 0.6122, law 0.6124 sqrt(kappa*nu)*m0^2
Wall tension at 60 deg: 0.1178, law 0.1179 sqrt(kappa*nu)*m0^2
Free rotation, width 30 xi: 0.1636, law 0.1645 same unit
Lattice constant (rough)             0.30 nm
Step height                          0.15 nm
Deposition rate                      0.1 layers/s
nu                                   0.5 nm^2/s
kappa                                50 nm^4/s
Selected slope m0                    0.25
Selected angle                       14.0 deg
Length xi                            10.0 nm
Fastest-growing wavelength           88.9 nm
Amplitude e-folding time             800 s
Wall width sqrt(2) xi                14.1 nm
Wall tension at 0 deg                0.295 nm^3/s
Noise reaches m0 (linear) after      5423 s
Film thickness then                  81 nm
Mound array period                   133 nm
Mound peak-to-valley height          18.22 nm
Mound rms mu                         0.01760 nm^2/s
b=0.8: height change +4.0 %, rms mu 0.1263 nu*m0
b=1.2: height change -3.5 %, rms mu 0.1522 nu*m0
Ridge-top terrace width              8.3 nm
Terrace / full wall width            0.29
Small-slope diffusion length (rough) 3.2 nm
Up-down / wall term inside Laplacian 0.17
Noise / wall energy per period       2.6e-06
Finite-slope correction m0^2/2       3.1 %
Growth temperature                   500 K
Desorption rate (4 eV, 1e13/s)       5e-28 1/s
done: every assertion held
```
